Why the electron-electron rate is halved when both partners are updated

**1. The number that goes into the scattering table**

An ensemble Monte Carlo program gives each simulated electron a table of scattering rates. For phonons the entry is the golden-rule rate of that electron. For electron-electron scattering a decision is needed: should the entry be the full single-electron collision rate Γ, or Γ/2? The answer sets how fast a disturbed distribution becomes isotropic, and it depends on what the program does after a collision has been chosen.

Three procedures will be compared. In each, every electron initiates collisions independently and a partner is then drawn from the ensemble.

A. Initiate at Γ/2 and update both electrons.
B. Initiate at Γ and update both electrons.
C. Initiate at Γ and update the initiator alone.

Procedure A is correct event by event. Procedure B makes every pair collide at twice the correct rate. Procedure C has the right mean rates of change but conserves energy and momentum only on average. The halving is therefore required by the combination of independent initiation and double updating.

The algebra uses atomic units (ħ = e = electron mass = 4πε₀ = 1). There are N electrons in a volume V, with density n = N/V, in a parabolic, isotropic band of effective mass m. The gas is uniform and nondegenerate, and N is large.

**2. First contribution: the number of pairs**

The interaction energy contains each pair once:

H_int = Σ_{i<j} u(r_i − r_j) = ½ Σ_{i≠j} u(r_i − r_j).

Let w_ij = w_ji be the golden-rule rate at which the unordered pair (i,j) collides, summed over distinct final states. The single-electron rate collects all collisions in which electron i takes part:

Γ_i = Σ_{j≠i} w_ij.

Summing over i meets each pair twice, once from each end. The number of collisions per unit time in the whole gas is therefore

R = Σ_{i<j} w_ij = ½ Σ_i Γ_i.

Now let each electron initiate at a rate λΓ_i and choose partner j with probability w_ij/Γ_i. The pair (i,j) can be started from either end, so it collides at the rate

λΓ_i (w_ij/Γ_i) + λΓ_j (w_ij/Γ_j) = 2λ w_ij.

This equals w_ij when λ = ½. The two single-electron rates need not be equal, because each cancels in its own term. Halving does not make an electron collide too rarely: it initiates at Γ_i/2 and is drawn as a partner at Σ_j (Γ_j/2)(w_ij/Γ_j) = Γ_i/2, so it takes part in collisions at Γ_i.

Other ways of organizing the events need other factors. If a program visits each unordered pair once, it uses w_ij as it stands. If it divides the ensemble at random into N/2 disjoint pairs in each time step Δt, each pair should collide with probability N w_ij Δt, for small Δt. An electron then meets one random partner per step and collides with mean probability Γ_i Δt. The half is already present in the number of pairs, and a second halving would be wrong.

**3. Second contribution: identical final states**

Another factor ½ appears in electron-electron scattering and must be kept apart from the first. Two electrons of parallel spin are indistinguishable, so the final states (k1′, k2′) and (k2′, k1′) are one state. An integral over all directions of k1′ counts it twice. For such a pair the cross-section is

½ ∫ |f(θ) − f(π−θ)|² dΩ,

where f is the scattering amplitude. This ½ corrects the count of final states for one pair and belongs inside w_ij. The ½ of section 2 corrects the count of initial pairs. It is needed for antiparallel spins too, where the first is absent.

A small many-electron calculation separates the two. Take a ring of seven momenta, 0 to 6, with spin-up electrons at 0 and 3 and spin-down electrons at 1 and 4. Let the coupling for momentum transfer q be u(q) = 1/(1+d²), where d is the shorter distance from q to 0 around the ring. Applying the second-quantized interaction to this state, with all fermion signs, and summing the squared amplitudes of all other final states gives 2.84. Energies are ignored, so that every final state counts equally.

Next, calculate the weight of each electron from its collisions with the other three. Antiparallel pairs contribute u², parallel pairs contribute half the squared difference of direct and exchanged couplings, and occupied final states are left out. The four weights add up to 5.68. The ratio is 2.84/5.68 = 0.5, although exchange and Pauli blocking have already been included in the single-electron weights.

**4. Third contribution: what an update does to a mean value**

Let φ(k) be any function of one electron's momentum, and let Δφ_i be its change in a collision, averaged over scattering angles. In procedure C the total changes at the rate

Σ_i Σ_{j≠i} w_ij Δφ_i.

If both are updated and initiation occurs at λΓ_i, the rate is

λ Σ_i Σ_{j≠i} w_ij (Δφ_i + Δφ_j) = 2λ Σ_i Σ_{j≠i} w_ij Δφ_i.

The equality follows by exchanging the names i and j in the second term, since the collision law is symmetric. With λ = ½, A and C have the same mean rate of change for a given set of momenta. With λ = 1, the rate is doubled.

For φ = k² the pair sum Δφ_i + Δφ_j vanishes, so the mean energy change is zero in C as well. A single event in C nevertheless changes the energy, because the partner does not supply the balancing change. The total energy then performs a random walk.

Procedure B has a simpler description. All its transition rates are twice those of A, so its history is that of A with time running twice as fast. If electron-electron scattering acts alone, every relaxation time is halved. Equilibrium does not reveal this: a Maxwellian is stationary under energy-conserving collisions with balanced forward and reverse rates, whatever their common prefactor. A relaxation time or an event count is needed.

**5. The collision law**

Let the electrons repel through a statically screened Coulomb potential with dielectric constant ε and Debye screening,

u(q) = 4π/[ε(q²+β²)],  β² = 4πn/(εkT),

where kT is the thermal energy. Define g = k1 − k2, with length g. The relative wave vector is g/2 and the reduced mass is m/2. Scattering through an angle θ in the center-of-mass frame transfers q = 2(g/2) sin(θ/2) = g sin(θ/2). The first Born amplitude is −(reduced mass/2π)u(q), hence

dσ/dΩ = (m/ε)²/(q²+β²)².

This is the direct term; exchange is weighed in section 8. Put x = sin²(θ/2), so that cos θ = 1 − 2x and, after the azimuthal integral, dΩ = 4π dx. Then

σ = 4π(m/ε)² ∫₀¹ dx/(β²+g²x)²
= 4π(m/ε)²/[β²(β²+g²)].

The relative speed is g/m, and w_ij = (g/m)σ/V. The product

(g/m)σ = 4πm g/[ε²β²(β²+g²)]

is largest at g = β. Multiplied by n, this maximum is an upper bound on the collision rate of any electron. A program can therefore attempt collisions at that rate with uniformly drawn partners, and accept each with probability 2βg/(β²+g²). This selects partners in proportion to w_ij. The factor ½ multiplies the attempt rate, not the angular distribution.

**6. From pair events to a relaxation time**

A suitable measure of anisotropy is the mean of

a(k) = k_z² − k²/3,

which vanishes for an isotropic distribution. Let K = k1 + k2, so that k1 = (K+g)/2 and k2 = (K−g)/2. The cross terms cancel in the sum:

a(k1) + a(k2) = ½[a(K) + a(g)].

K is conserved, so only a(g) changes. Write c = cos θ. After averaging over azimuth, the new relative momentum g′ has

⟨g′_z²⟩ = c² g_z² + ½(1−c²)(g² − g_z²).

The first term is the part still along g. The second is shared equally between the two perpendicular directions, whose squared z components sum to 1 − g_z²/g². Subtracting g_z² gives

⟨g′_z²⟩ − g_z² = (1−c²)(½g² − 3g_z²/2) = −(3/2)(1−c²)a(g).

Since g² is unchanged, this is also the change of a(g). The pair sum carries a further factor ½, so one collision changes it on average by −¾(1−c²)a(g). Forward and backward scattering leave it unchanged, which leads to the weighted cross-section σ_v = ∫(1−c²)dσ.

There are N²/2 unordered pairs for large N. Dividing by N to obtain a mean per electron gives

d⟨a⟩/dt = (1/N)(N²/2)(1/V)(−¾)⟨a(g)(g/m)σ_v⟩
= −(3/8)n⟨a(g)(g/m)σ_v⟩.

The average on the right is over pairs. Counting ordered pairs while updating both electrons would replace 3/8 by 3/4; this is procedure B.

To find σ_v, use 1−c² = 4x(1−x) and y = β²/g²:

σ_v = 16π(m/ε)² g⁻⁴ ∫₀¹ x(1−x)/(x+y)² dx.

With t = x+y, the numerator is −t² + (1+2y)t − y(1+y). After division by t², the three terms integrate to −1, (1+2y)ln(1+1/y) and −1, so

σ_v = 16π(m/ε)² g⁻⁴ [(1+2y)ln(1+1/y) − 2].

For slow pairs, g ≪ β, the bracket tends to 1/(6y²) and σ_v tends to 2σ/3, as expected for isotropic scattering. For fast pairs, g ≫ β, the bracket tends to ln(g²/β²) − 2 and

σ_v/σ ≈ 4(β²/g²)[ln(g²/β²) − 2].

Most collisions of fast pairs are then small deflections, so the collision rate greatly exceeds the relaxation rate. The factor of two affects both in the same proportion.

For a slightly anisotropic Maxwellian, let s² = mkT and take component variances s²(1+2η) along z and s²(1−η) across it. Then ⟨a⟩ = 2ηs². The components of g have twice these variances. To first order in η, their distribution is the isotropic one multiplied by

1 + (η/4s²)(2g_z² − g_x² − g_y²) = 1 + (3η/4s²)a(g).

The normalization is unchanged at this order because the three variance changes add to zero. The angular mean of a(g)² is g⁴(1/5 − 2/9 + 1/9) = 4g⁴/45. Hence

⟨a(g)(g/m)σ_v⟩ = (η/15s²)⟨g⁴(g/m)σ_v⟩₀,

where the subscript 0 marks the isotropic average. Inserting this in the decay law and dividing by 2ηs² gives the initial relaxation rate

ν = n/(80s⁴) ⟨g⁴(g/m)σ_v⟩₀.

A second collision law shows the same count without a Coulomb logarithm. Suppose (g/m)σ_v = C is constant. For independent electrons without drift, ⟨a(g)⟩ = 2⟨a⟩, so d⟨a⟩/dt = −¾nC⟨a⟩ for any size of anisotropy. Procedure A gives the decay exp(−¾nCt), and procedure B gives exp(−(3/2)nCt).

**7. Electrons in GaAs at 77 K**

The example uses rough typical values for GaAs: m = 0.067 and ε = 12.9. The density is 5×10¹⁵ cm⁻³ and the mean temperature is 77 K, or kT = 0.00664 eV. The initial temperatures are 115.5 K along z and 57.75 K across it; their mean is (115.5 + 2×57.75)/3 = 77 K. The screening length 1/β is 30.8 nm and is held fixed during relaxation.

The thermal wave number s is 0.0764 nm⁻¹, so s/β = 0.0764×30.8 = 2.35. At the root-mean-square relative momentum, g² = 6s², this gives y = 1/(6×2.35²) = 0.030 and σ_v/σ = 4y(1+y)[(1+2y)ln(1+1/y) − 2] ≈ 0.22. At this relative momentum about 70 percent of the collisions turn the relative momentum by a center-of-mass angle θ of less than 30 degrees.

Numerical integration over the initial distribution gives a mean Γ of 6.50 ps⁻¹ and an initial relaxation rate of 0.456 ps⁻¹. An electron thus takes part in about 6.50/0.456 = 14 collisions during one initial relaxation time, 1/0.456 = 2.19 ps. The small-anisotropy formula gives 2.10 ps, about 4 percent less.

The simulations used 60,000 electrons. In each time step a quarter of them attempted a collision, with all initiators and partners distinct. The upper bound on the collision rate is 15.2 ps⁻¹, so the step was 0.25/(½×15.2) = 0.033 ps in A and half that in B and C.

Twenty-four short runs of procedure A, each lasting ten steps, gave 3.24 pair events per electron per picosecond. The expected value is 6.50/2 = 3.25. Each event involves two electrons, so the participation rate was 6.48 ps⁻¹, close to Γ. The initial decay rate was 0.456 ps⁻¹, equal to the quadrature value at this precision. The finite step alone can shift it by about ½×0.456×0.033 = 0.8 percent, so closer agreement has no significance.

Four longer runs per procedure gave the time for ⟨a⟩ to fall by a factor e, with the standard error of the mean:

A, half rate, both updated: 2.23 ± 0.02 ps.
B, full rate, both updated: 1.13 ± 0.01 ps.
C, full rate, initiator updated: 2.30 ± 0.02 ps.

The ratio B/A is 0.507, with a standard error near 0.006, and agrees with one half. The ratio C/A is 1.03, about two standard errors from one. The shorter step in C explains roughly 0.004 of the difference; the rest may be statistical, but these runs do not settle it. They do exclude a factor of two between A and C.

The total energy in A and B stayed constant to rounding error. In C it had moved by 0.13 percent on average, without regard to sign, by the end of a run. A random-walk estimate for this ensemble size gives about 0.4 percent as typical, so these four runs drifted less than usual. The drift is small here, but it is a fluctuation which the true isolated gas does not have.

Procedure B was also started from a 77 K Maxwellian and run for 80 steps, or 1.3 ps. The ratio ⟨k⁴⟩/⟨k²⟩² was then 1.673, against 5/3 = 1.667 for a Maxwellian. The doubled rate left the equilibrium shape intact within 0.4 percent.

**8. Weighing what the model leaves out**

The counting factor does not depend on the accuracy of the cross-section. The time of 2.2 ps does. The changes below refer to the small-anisotropy rate of 0.477 ps⁻¹, with the other settings held fixed.

Exchange comes first. Expanding the parallel-spin expression of section 3 gives the direct σ_v minus ∫f(θ)f(π−θ)(1−c²)dΩ. In an unpolarized gas half the pairs have parallel spin, so half this integral is subtracted on average. With Born amplitudes the rate falls by 21 percent.

The Born approximation has an error of similar size. Phase shifts for the same screened repulsion, found by Numerov integration and averaged with the thermal weight of ν, lower the rate by 24 percent when exchange is left out. The two reductions should not simply be added, because the exchange term was itself calculated with Born amplitudes.

Screening matters more. Doubling the screening length raises the rate by 67 percent, and halving it lowers the rate by 53 percent. Static Debye screening is not safely accurate here. The field of an electron moving at the thermal speed (kT/m)^½ varies, at wave number q, with frequencies up to about q(kT/m)^½. At q = β this is (4πn/εm)^½, the plasma frequency, so the gas does not respond as it would to a static charge. The Coulomb energy at the mean spacing (3/4πn)^(1/3) is 0.46 kT, which is not very small, so correlations beyond separate pair collisions may matter too.

Degeneracy and band shape are minor by comparison. In the 77 K Maxwellian the highest state occupation is 0.09 and the average seen by an electron is 0.03. A two-band estimate with a gap of 1.5 eV changes the mass by about 1 percent at the mean energy. The rate of polar optical-phonon scattering out of a state, averaged over the Maxwellian, is 0.066 ps⁻¹. This uses the Fröhlich coupling with a phonon energy of 0.036 eV and a high-frequency dielectric constant of 10.9. It is a collision rate, not a relaxation rate, and it leaves out acoustic and piezoelectric scattering, which can be of comparable size at 77 K.

The largest of the omissions estimated here is the charge that neutralizes the electrons. Suppose it consists of fixed, singly ionized donors at the same density. At 77 K a real sample may also contain a sizable number of neutral donors, whose scattering is left out. The reduced mass is then m and the relative wave vector is k, so σ_v is evaluated with g replaced by 2k and (m/ε)² by (2m/ε)². One deflection changes a(k) on average by −(3/2)(1−c²)a(k). The relaxation rate is

ν_D = (3/2)n⟨k⁴(k/m)σ_v⟩₀/⟨k⁴⟩₀ = 0.892 ps⁻¹,

again in the Born approximation and with the same screening length.

The mass and dielectric constants are near typical values for GaAs, and the density corresponds to light doping. Real doped material breaks the assumption that electrons scatter from one another alone. If the two initial rates are added as a first estimate, relaxation proceeds at 0.477 + 0.892 = 1.37 ps⁻¹, or in about 0.73 ps instead of 2.1 ps. Both terms are Born values, and the first omits exchange, so the sum is only a rough guide. The calculated 2.2 ps thus isolates one mechanism and is not a prediction for a doped sample.

The same sum shows how a counting error can be partly hidden. Procedure B would raise the total to 2×0.477 + 0.892 = 1.85 ps⁻¹, an increase of roughly 35 percent instead of 100 percent. A discrepancy of that size could be mistaken for an error in screening. Switching off all other scattering and counting pair events separates the two: if both electrons are updated, the count per electron and unit time should be half the mean Γ, whichever screening length is used to calculate both. If only the initiator is updated, as in procedure C, it should be the full mean Γ.
